# Extended RPA from density matrices and the pair density it implies: test program

```python
# Extended RPA (ERPA) from the 1- and 2-RDM of a reference |0>, and the pair density rebuilt from it.
# E_pq: spin-summed a+_p a_q; gam_pq=<E_pq>; Gam_pqrs=<E_pq E_rs>-delta_qr gam_ps; n_p: occupations (0..2).
# D_pqrs=<[E_pq,[H,E_rs]]>; pairs I=(p,q), N_I=n_q-n_p>0; A=D_qprs, B=-D_qpsr;
# AX+BY=wNX, BX+AY=-wNY; <0|E_qp|v>=N X, <0|E_pq|v>=N Y;
# Gam_pqrs ~ gam_pq gam_rs + sum_v <0|E_pq|v><v|E_rs|0> - delta_qr gam_ps.
# Example: Be atom, 6-31G, references RHF, CASSCF(2,4), FCI. Hartree atomic units.
import numpy as np
from itertools import combinations
from scipy.linalg import expm
from scipy.constants import physical_constants
from pyscf import gto, scf, fci, mcscf, tdscf, dft
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
es = lambda *a: np.einsum(*a, optimize=True)
rng = np.random.default_rng(1)

mol = gto.M(atom='Be 0 0 0', basis='6-31g', verbose=0)
mf = scf.RHF(mol); mf.conv_tol = 1e-12; mf.kernel()
mc = mcscf.CASSCF(mf, 4, 2); mc.conv_tol = 1e-11; mc.kernel()
M, NE = mol.nao, 4
I = np.eye(M)
h_ao, g_ao = mf.get_hcore(), mol.intor('int2e')
r_ao, r2_ao = mol.intor('int1e_r'), mol.intor('int1e_r2')
ints = lambda C: (C.T @ h_ao @ C, es('abcd,ap,bq,cr,ds->pqrs', g_ao, C, C, C, C))

# explicit one-spin matrices of a+_p a_q on two-electron strings
strings = [(1 << a) | (1 << b) for a, b in combinations(range(M), 2)]
idx = {s: i for i, s in enumerate(strings)}; ns = len(strings)
par = lambda s, k: (-1) ** bin(s & ((1 << k) - 1)).count('1')
Ea = np.zeros((M, M, ns, ns))
for i, s in enumerate(strings):
    for q in range(M):
        if s >> q & 1:
            s1 = s ^ (1 << q)
            for p in range(M):
                if not s1 >> p & 1:
                    Ea[p, q, idx[s1 | 1 << p], i] = par(s1, q) * par(s1, p)

def operator(h, g):  # matrix of sum h E + 1/2 sum g e in the determinant basis
    W = es('tuvw,vwkl->tukl', g, Ea)
    Ha = es('tu,tuij->ij', h - 0.5 * np.einsum('tuuw->tw', g), Ea) + 0.5 * es('tuij,tujl->il', Ea, W)
    Hab = (Ea.reshape(M * M, -1).T @ W.reshape(M * M, -1)).reshape(ns, ns, ns, ns)
    return np.kron(Ha, np.eye(ns)) + np.kron(np.eye(ns), Ha) + Hab.transpose(0, 2, 1, 3).reshape(ns * ns, -1)

def apply_E(c):  # all vectors E_pq|c>
    C = c.reshape(ns, ns)
    return (es('pqij,jk->pqik', Ea, C) + es('pqkl,il->pqik', Ea, C)).reshape(M, M, -1)

def rdms(V, c):
    gam = V @ c
    return gam, es('qpx,rsx->pqrs', V, V) - es('qr,ps->pqrs', I, gam)

def D_formula(h, g, gam, G):
    F = gam @ h.T + es('puvw,quvw->pq', G, g)
    D = (es('qr,ps->pqrs', h, gam) + es('sp,rq->pqrs', h, gam)
         - es('qr,ps->pqrs', I, F) - es('ps,qr->pqrs', I, F)
         + es('qrvw,psvw->pqrs', g, G) + es('spvw,rqvw->pqrs', g, G)
         + es('trqw,tspw->pqrs', g, G) - es('trvp,tsvq->pqrs', g, G)
         - es('suqw,rupw->pqrs', g, G) + es('suvp,ruvq->pqrs', g, G))
    return D, F

# double commutator from explicit matrices on a random non-stationary state
h0, g0 = ints(mf.mo_coeff); H = operator(h0, g0)
c = rng.normal(size=ns * ns); c /= np.linalg.norm(c)
V = apply_E(c); W = apply_E(H @ c); HV = V @ H
D_def = (es('qpx,rsx->pqrs', V, HV) - es('qpx,rsx->pqrs', V, W)
         - es('srx,pqx->pqrs', W, V) + es('srx,pqx->pqrs', V, HV))
D, F = D_formula(h0, g0, *rdms(V, c))
assert abs(D - D_def).max() < 1e-10
asym = D_def - D_def.transpose(2, 3, 0, 1)
assert abs(asym).max() > 1e-2
assert abs(asym - es('qr,ps->pqrs', I, F.T - F) - es('ps,qr->pqrs', I, F.T - F)).max() < 1e-10
print(f"random state: max|D formula - D matrices| = {abs(D - D_def).max():.1e} Ha, max asymmetry = {abs(asym).max():.4f} Ha")

# full spectrum, spin labels, exact reconstruction from singlet transition densities
E, vec = np.linalg.eigh(H)
S2 = NE * (4 - NE) / 4 * np.eye(ns * ns) - operator(0 * I, es('tw,uv->tuvw', I, I))
singlet = abs(np.einsum('ik,ik->k', vec, S2 @ vec)) < 1e-6; singlet[0] = False
solver = fci.FCI(mf); solver.conv_tol = 1e-12
e_py, ci_py = solver.kernel(); dm1, dm2 = solver.make_rdm12(ci_py, M, (2, 2))
assert abs(e_py - E[0]) < 1e-8
T = apply_E(vec[:, 0]) @ vec[:, singlet]  # <v|E_pq|0>
G_sos = es('pq,rs->pqrs', dm1, dm1) + es('qpv,rsv->pqrs', T, T) - es('qr,ps->pqrs', I, dm1)
assert abs(G_sos - dm2).max() < 1e-5  # limited by the Davidson residual of the library vector
print(f"determinants {ns*ns}, excited singlets {singlet.sum()}, max|Gam(sum over states) - Gam(FCI)| = {abs(G_sos - dm2).max():.1e}")

Hc = operator(*ints(mc.mo_coeff))
ok = np.array([(s & 1) == 1 and s < 32 for s in strings]); sel = np.outer(ok, ok).ravel()
ec, vc = np.linalg.eigh(Hc[np.ix_(sel, sel)])
c_cas = np.zeros(ns * ns); c_cas[sel] = vc[:, 0]
assert abs(ec[0] - mc.e_tot) < 1e-8
c_hf = np.zeros(ns * ns); c_hf[0] = 1.0
print(f"energies (Ha): RHF {mf.e_tot:.6f}  CASSCF {ec[0]:.6f}  FCI {E[0]:.6f}")

def erpa(mo, c, thr):
    V = apply_E(c); n, U = np.linalg.eigh(-(V @ c)); n = -n
    V = es('ap,bq,abx->pqx', U, U, V); C = mo @ U
    gam, G = rdms(V, c); h, g = ints(C)
    D, F = D_formula(h, g, gam, G)
    assert abs(F - F.T).max() < 3e-5  # generalized Brillouin condition, to SCF convergence
    D = 0.5 * (D + D.transpose(2, 3, 0, 1))
    P, Q = np.where(n[None, :] - n[:, None] > thr); N = n[Q] - n[P]
    A = D[Q[:, None], P[:, None], P[None], Q[None]]; B = -D[Q[:, None], P[:, None], Q[None], P[None]]
    sq = np.sqrt(N); Pm = (A + B) / np.outer(sq, sq); Qm = (A - B) / np.outer(sq, sq)
    lq, uq = np.linalg.eigh(Qm)
    assert lq.min() > 0 and np.linalg.eigvalsh(Pm).min() > 0
    Qh = uq * np.sqrt(lq) @ uq.T
    w2, Z = np.linalg.eigh(Qh @ Pm @ Qh); w = np.sqrt(w2)
    R = Qh @ Z / np.sqrt(w); L = Pm @ R / w
    X, Y = (R + L) / 2 / sq[:, None], (R - L) / 2 / sq[:, None]
    assert abs((A @ X + B @ Y - N[:, None] * X * w) / sq[:, None]).max() < 1e-7
    assert abs((B @ X + A @ Y + N[:, None] * Y * w) / sq[:, None]).max() < 1e-7
    assert abs(X.T * N @ X - Y.T * N @ Y - np.eye(len(N))).max() < 1e-7
    t = np.zeros((len(N), M, M)); t[:, Q, P] = (N[:, None] * X).T; t[:, P, Q] = (N[:, None] * Y).T
    Gr = es('pq,rs->pqrs', gam, gam) + es('vpq,vsr->pqrs', t, t) - es('qr,ps->pqrs', I, gam)
    assert abs(Gr - Gr.transpose(2, 3, 0, 1)).max() < 1e-4 * thr + 2 * thr  # dropped pairs have |N|<thr
    # imaginary-frequency quadrature, w = exp(x)
    x = np.arange(-25, 28, 0.25); Qi = np.linalg.inv(Qm)
    quad = sum(0.25 * np.exp(y) * np.linalg.inv(Pm + np.exp(2 * y) * Qi) for y in x) * 2 / np.pi
    assert abs(quad - R @ R.T).max() < 1e-7
    kill = np.sum((X[:, 0] @ V[Q, P] - Y[:, 0] @ V[P, Q]) ** 2)
    mask = np.zeros((M, M), bool); mask[P, Q] = True; mask[Q, P] = True
    return dict(n=n, U=U, C=C, V=V, gam=gam, G=G, Gr=Gr, g=g, P=P, Q=Q, N=N, A=A, B=B, w=w, t=t, kill=kill, mask=mask)

refs = {'RHF': erpa(mf.mo_coeff, c_hf, 1e-9), 'CAS': erpa(mc.mo_coeff, c_cas, 1e-5), 'FCI': erpa(mf.mo_coeff, vec[:, 0], 1e-9)}
assert [len(r['N']) for r in refs.values()] == [14, 27, 30]

# HF limit equals singlet TDHF
a, b = tdscf.TDHF(mf).get_ab(); a = a.reshape(14, 14); b = b.reshape(14, 14)
w_td = np.sort(np.linalg.eigvals(np.block([[a, b], [-b, -a]])).real)[14:]
assert abs(w_td - refs['RHF']['w']).max() < 1e-6

# 2(A+B), 2(A-B) as finite-difference Hessians of the rotated CASSCF state
r = refs['CAS']; k = rng.normal(size=len(r['N'])); k /= np.linalg.norm(k)
K = np.zeros((M, M)); K[r['P'], r['Q']] = k
for sgn, phase in ((-1, 1.0), (1, 1j)):
    Ka = es('ab,abij->ij', r['U'] @ (K + sgn * K.T) @ r['U'].T, Ea) * phase
    def en(s):
        u = expm(s * Ka); v = (u @ c_cas.reshape(ns, ns) @ u.T).ravel()
        return (v.conj() @ Hc @ v).real
    fd = (en(1e-3) + en(-1e-3) - 2 * en(0.0)) / 1e-6
    an = 2 * k @ (r['A'] - sgn * r['B']) @ k
    assert abs(fd / an - 1) < 1e-4
    print(f"CAS Hessian, {'real' if sgn < 0 else 'imaginary'} rotation: finite difference {fd:.5f}, formula {an:.5f} Ha")

for name in ('CAS', 'FCI'):
    r = refs[name]
    print(name, "occupations:", " ".join(f"{abs(v):.6f}" for v in r['n']))
    j = np.where((r['P'] == 2) & (r['Q'] == 1))[0][0]
    Aj, Bj, Nj = r['A'][j, j], r['B'][j, j], r['N'][j]
    print(f"{name} 2s->2p pair: N {Nj:.5f}, A {Aj:.5f} Ha, B {Bj:.5f} Ha, one-pair w {np.sqrt(Aj**2 - Bj**2)/Nj:.5f} Ha")

def spectrum(label, w, d):
    low = abs(w - w.min()) < 1e-4
    out = (w.min(), 2 * w.min() * np.sum(d[low] ** 2), 2 * np.sum(d ** 2 / w), np.sum(d ** 2), np.sum(w * d ** 2))
    print(f"{label}: w(1P) {out[0]:.5f} Ha = {out[0]*EV:.4f} eV, f {out[1]:.4f}, alpha {out[2]:.3f} bohr^3")
    print(f"{label}: sum|z|^2 {out[3]:.5f} bohr^2, sum w|z|^2 {out[4]:.6f} Ha bohr^2")
    return out
res = {}
for name, r in refs.items():
    res[name] = spectrum('ERPA@' + name, r['w'], es('vpq,pq->v', r['t'], r['C'].T @ r_ao[2] @ r['C']))
    print(f"ERPA@{name}: pairs {len(r['N'])}, |O|0>|^2 of 1P root {r['kill']:.5f}")
    assert r['kill'] > 1e-6
r = refs['FCI']; Tn = r['V'] @ vec[:, singlet]; w_ex = E[singlet] - E[0]
ex = spectrum('FCI states', w_ex, es('pqv,pq->v', Tn, r['C'].T @ r_ao[2] @ r['C']))
assert ex[1] > 0.1 and res['FCI'][1] > 0.1
assert abs(res['FCI'][4] / ex[4] - 1) < 1e-8
assert res['FCI'][0] > ex[0] and res['FCI'][2] < ex[2]
r2 = r['C'].T @ r2_ao @ r['C']
m_erpa = np.sum(r['w'] * es('vpq,pq->v', r['t'], r2) ** 2)
m_kept = np.sum(w_ex * es('pqv,pq->v', Tn, r2 * r['mask']) ** 2)
m_full = np.sum(w_ex * es('pqv,pq->v', Tn, r2) ** 2)
assert abs(m_erpa / m_kept - 1) < 1e-8 and abs(m_erpa / m_full - 1) > 1e-4
print(f"sum w|r^2|^2 (Ha bohr^4): ERPA@FCI {m_erpa:.5f}, FCI kept pairs {m_kept:.5f}, FCI full {m_full:.5f}")

grid = dft.gen_grid.Grids(mol); grid.level = 3; grid.build()
ao_g = mol.eval_gto('GTOval_sph', grid.coords)
ao_p = mol.eval_gto('GTOval_sph', np.array([[0, 0, 2.0], [0, 0, -2.0]]))
def report(label, r, G):
    d = np.array([r['C'].T @ x @ r['C'] for x in r_ao]); f1, f2 = ao_p @ r['C']; fg = ao_g @ r['C']
    pair = (fg[:, :, None] * fg[:, None, :]).reshape(len(fg), -1)
    top = grid.weights @ np.sum((pair @ G.reshape(M * M, -1)) * pair, axis=1)
    rho = r['n'] @ f1 ** 2
    eee = 0.5 * np.sum(G * r['g']); s2 = NE * (4 - NE) / 4 - 0.5 * np.einsum('pqqp', G)
    print(f"{label}: Eee {eee:.6f} Ha, S^2 {s2:.5f}, r1.r2 {es('xpq,pqrs,xrs->', d, G, d):.4f} bohr^2, Gam_2p2p2p2p {G[2,2,2,2]:.5f}")
    print(f"{label}: on-top {top:.5f} bohr^-3, rho2/rho rho same point {es('pqrs,p,q,r,s->', G, f1, f1, f1, f1)/rho**2:.4f}, opposite {es('pqrs,p,q,r,s->', G, f1, f1, f2, f2)/rho**2:.4f}")
    return eee, s2
print("pair density probed at z1 = 2 bohr, z2 = +2 or -2 bohr")
out = {}
for name, r in refs.items():
    out[name] = (report(name + ' reference', r, r['G']), report(name + ' rebuilt', r, r['Gr']))
    assert abs(out[name][0][1]) < 1e-8 and abs(out[name][1][1]) > 1e-4
    f1, f2 = ao_p @ r['C']; fg = ao_g @ r['C']; n = r['n']
    def rho2(fa, fb):  # real-space formula, fb may hold many points
        return ((n @ fa ** 2) * (fb ** 2 @ n)
                + es('xp,vpq,xq->xv', fb, r['t'], fb) @ es('p,vpq,q->v', fa, r['t'], fa)
                - (fb @ fa) * (fb @ (n * fa)))
    assert abs(rho2(f1, f2[None])[0] - es('pqrs,p,q,r,s->', r['Gr'], f1, f1, f2, f2)) < 1e-10
    assert abs(grid.weights @ rho2(f1, fg) / ((NE - 1) * (n @ f1 ** 2)) - 1) < 1e-5
    if name != 'RHF':
        assert r['Gr'][2, 2, 2, 2] < 0 < r['G'][2, 2, 2, 2]
        cov = r['G'] + es('qr,ps->pqrs', I, r['gam']) - es('pq,rs->pqrs', r['gam'], r['gam'])
        kk = r['mask'][:, :, None, None] & r['mask'][None, None]
        miss = 0.5 * np.sum((cov * r['g'])[~kk]); tot = out[name][1][0] - out[name][0][0]
        print(f"{name} Eee rebuilt - reference {tot:.6f} Ha = kept block {tot + miss:.6f} - missing block {miss:.6f}")
        if name == 'CAS':
            act = np.zeros((M,) * 4, bool); act[1:5, 1:5, 1:5, 1:5] = True
            assert abs(cov[~kk & ~act]).max() < 1e-10 and abs(cov[~kk & act]).max() > 1e-2
            Gh = np.where(act, r['G'], r['Gr'])
            assert abs(np.einsum('pqrr->pq', Gh) - (NE - 1) * r['gam']).max() < 1e-8
            assert abs(Gh - Gh.transpose(2, 3, 0, 1)).max() < 1e-7
            eh, _ = report('CAS hybrid', r, Gh)
            print(f"CAS hybrid Eee - CAS Eee {eh - out[name][0][0]:.6f} Ha = {(eh - out[name][0][0])*EV:.4f} eV")
err = out['FCI'][1][0] - out['FCI'][0][0]
print(f"FCI reconstruction error of Eee {err:.6f} Ha = {err*EV:.4f} eV")
print("every check passed")
```

Printed output:

```
random state: max|D formula - D matrices| = 5.2e-15 Ha, max asymmetry = 0.1557 Ha
determinants 1296, excited singlets 539, max|Gam(sum over states) - Gam(FCI)| = 1.9e-07
energies (Ha): RHF -14.566764  CASSCF -14.611849  FCI -14.613545
CAS Hessian, real rotation: finite difference 3.22588, formula 3.22588 Ha
CAS Hessian, imaginary rotation: finite difference 3.12426, formula 3.12426 Ha
CAS occupations: 2.000000 1.797438 0.067521 0.067521 0.067521 0.000000 0.000000 0.000000 0.000000
CAS 2s->2p pair: N 1.72992, A 0.49811 Ha, B 0.18609 Ha, one-pair w 0.26709 Ha
FCI occupations: 1.999870 1.800974 0.065666 0.065666 0.065666 0.002028 0.000044 0.000044 0.000044
FCI 2s->2p pair: N 1.73531, A 0.50003 Ha, B 0.18454 Ha, one-pair w 0.26781 Ha
ERPA@RHF: w(1P) 0.18957 Ha = 5.1584 eV, f 1.3205, alpha 37.779 bohr^3
ERPA@RHF: sum|z|^2 3.78446 bohr^2, sum w|z|^2 1.045338 Ha bohr^2
ERPA@RHF: pairs 14, |O|0>|^2 of 1P root 0.03209
ERPA@CAS: w(1P) 0.24652 Ha = 6.7081 eV, f 1.4421, alpha 24.644 bohr^3
ERPA@CAS: sum|z|^2 3.19216 bohr^2, sum w|z|^2 1.084104 Ha bohr^2
ERPA@CAS: pairs 27, |O|0>|^2 of 1P root 0.00001
ERPA@FCI: w(1P) 0.24292 Ha = 6.6102 eV, f 1.4415, alpha 25.298 bohr^3
ERPA@FCI: sum|z|^2 3.22776 bohr^2, sum w|z|^2 1.083553 Ha bohr^2
ERPA@FCI: pairs 30, |O|0>|^2 of 1P root 0.00011
FCI states: w(1P) 0.24171 Ha = 6.5773 eV, f 1.4332, alpha 25.415 bohr^3
FCI states: sum|z|^2 3.23001 bohr^2, sum w|z|^2 1.083553 Ha bohr^2
sum w|r^2|^2 (Ha bohr^4): ERPA@FCI 35.50530, FCI kept pairs 35.50530, FCI full 35.53166
pair density probed at z1 = 2 bohr, z2 = +2 or -2 bohr
RHF reference: Eee 4.550392 Ha, S^2 0.00000, r1.r2 0.0000 bohr^2, Gam_2p2p2p2p 0.00000
RHF reference: on-top 4.23106 bohr^-3, rho2/rho rho same point 0.5000, opposite 0.5000
RHF rebuilt: Eee 4.471810 Ha, S^2 -0.20935, r1.r2 -3.9853 bohr^2, Gam_2p2p2p2p 0.00000
RHF rebuilt: on-top 4.21773 bohr^-3, rho2/rho rho same point 0.0396, opposite 0.9165
CAS reference: Eee 4.510078 Ha, S^2 0.00000, r1.r2 -4.3382 bohr^2, Gam_2p2p2p2p 0.06752
CAS reference: on-top 4.20748 bohr^-3, rho2/rho rho same point 0.1033, opposite 1.0666
CAS rebuilt: Eee 4.493589 Ha, S^2 0.57469, r1.r2 -4.3323 bohr^2, Gam_2p2p2p2p -0.06296
CAS rebuilt: on-top 4.20060 bohr^-3, rho2/rho rho same point -0.0622, opposite 0.8676
CAS Eee rebuilt - reference -0.016489 Ha = kept block -0.002198 - missing block 0.014292
CAS hybrid: Eee 4.507758 Ha, S^2 -0.00638, r1.r2 -4.3389 bohr^2, Gam_2p2p2p2p 0.06752
CAS hybrid: on-top 4.20634 bohr^-3, rho2/rho rho same point 0.1069, opposite 1.0381
CAS hybrid Eee - CAS Eee -0.002321 Ha = -0.0631 eV
FCI reference: Eee 4.504482 Ha, S^2 0.00000, r1.r2 -4.2833 bohr^2, Gam_2p2p2p2p 0.06564
FCI reference: on-top 4.20517 bohr^-3, rho2/rho rho same point 0.0999, opposite 1.0369
FCI rebuilt: Eee 4.490616 Ha, S^2 0.57051, r1.r2 -4.2900 bohr^2, Gam_2p2p2p2p -0.06135
FCI rebuilt: on-top 4.19933 bohr^-3, rho2/rho rho same point -0.0632, opposite 0.8703
FCI Eee rebuilt - reference -0.013866 Ha = kept block 0.000153 - missing block 0.014019
FCI reconstruction error of Eee -0.013866 Ha = -0.3773 eV
every check passed
```
